# Margin comments on the screened two-centre Hamiltonian

**Premises and conventions.** Atomic spheres of radius $w$ fill space, and the potential in each is spherical. Outside its own sphere an orbital is built from solutions of Laplace's equation, with $L=(l,m)$, $l\le 2$:

$$K_L(\mathbf r)=\left(\frac wr\right)^{l+1}Y_L(\hat{\mathbf r}),\qquad J_L(\mathbf r)=\frac{1}{2(2l+1)}\left(\frac rw\right)^{l}Y_L(\hat{\mathbf r}).$$

The field $K$ of one site, expanded about another, defines the structure matrix by $K_{RL}=-\sum_{L'}J_{R'L'}S^0_{R'L',RL}$; its on-site blocks are zero. $S^0$ is Hermitian after Bloch summation. The quantities $P,\alpha,\gamma,C,\Delta,E_\nu,o$ are real diagonal matrices, with entries that depend on site and $l$, so they commute with one another but in general not with $S$.

## Comment 1. Why $P-S$ appears

Let $\varphi(E,r)$ solve the radial equation in a sphere. Two constants match value and slope at $r=w$:

$$K=N\varphi+P^0J .$$

Take the orbital to be $N\varphi+P^0J$ inside its own sphere and $K$ outside. In a superposition with coefficients $b$, the part of the wave function in sphere $R$ that contains $J_{RL}$ is then

$$J_{RL}\Big[P^0_{RL}b_{RL}-\sum_{R'L'}S^0_{RL,R'L'}b_{R'L'}\Big].$$

If every bracket vanishes, $\sum_L N\varphi\, b$ remains, which solves the Schrödinger equation in the sphere. The condition is $(P^0-S^0)b=0$.

## Comment 2. What screening does to $P$

Replace the tail function by $J^\alpha=J-\alpha K$. Inserting $J=J^\alpha+\alpha K$ into the matching condition gives

$$(1-\alpha P^0)K=N\varphi+P^0J^\alpha .$$

Division by $1-\alpha P^0$ leaves $P^\alpha=P^0/(1-\alpha P^0)$ in front of $J^\alpha$. Hence

$$\frac1{P^\alpha}=\frac1{P^0}-\alpha .$$

## Comment 3. Why the roots stay

Define $S^\alpha=S^0(1-\alpha S^0)^{-1}$. Since $S^0(1-\alpha S^0)=(1-S^0\alpha)S^0$, this equals $(1-S^0\alpha)^{-1}S^0$, so $S^\alpha$ is Hermitian. Multiply $P^\alpha-S^\alpha$ from both sides:

$$(1-P^0\alpha)(P^\alpha-S^\alpha)(1-\alpha S^0)=P^0(1-\alpha S^0)-(1-P^0\alpha)S^0=P^0-S^0 .$$

The two terms $P^0\alpha S^0$ cancel. Taking determinants,

$$\det(P^\alpha-S^\alpha)=\frac{\det(P^0-S^0)}{\det(1-\alpha P^0)\,\det(1-\alpha S^0)} .$$

At energies where $P^0$ is finite and both denominators are nonzero, the two determinants vanish together. The coefficients change to $b^\alpha=(1-\alpha S^0)b$. At a root $S^0b=P^0b$, so $b^\alpha=(1-\alpha P^0)b$: each coefficient is merely rescaled.

## Comment 4. Where $C^\alpha$ and $\Delta^\alpha$ come from

The further premise is a three-parameter potential function with $\Delta>0$:

$$\frac1{P^0(E)}=\frac{\Delta}{E-C}+\gamma .$$

Write $g=\gamma-\alpha$. Comment 2 gives

$$P^\alpha(E)=\frac{E-C}{\Delta+g(E-C)},\qquad \dot P^\alpha(E)=\frac{\Delta}{[\Delta+g(E-C)]^2},$$

where the dot is $d/dE$. Define $\Delta^\alpha=1/\dot P^\alpha(E_\nu)$. If $\Delta+g(E_\nu-C)>0$, the positive root is

$$\left(\frac{\Delta^\alpha}{\Delta}\right)^{1/2}=1+(\gamma-\alpha)\frac{E_\nu-C}{\Delta}.$$

Define $C^\alpha$ as the zero of the tangent to $P^\alpha$ at $E_\nu$. Then

$$C^\alpha-E_\nu=-\frac{P^\alpha(E_\nu)}{\dot P^\alpha(E_\nu)}=(C-E_\nu)\left(\frac{\Delta^\alpha}{\Delta}\right)^{1/2}.$$

Now put the tangent into the secular equation:

$$\Big[P^\alpha(E_\nu)+\dot P^\alpha(E_\nu)(E-E_\nu)-S^\alpha\Big]b^\alpha=0 .$$

Set $b^\alpha=(\Delta^\alpha)^{1/2}y$ and multiply from the left by $(\Delta^\alpha)^{1/2}$. The factor of $E-E_\nu$ becomes 1, and the equation reads $(E-E_\nu)y=h^\alpha y$ with

$$\boxed{h^\alpha=C^\alpha-E_\nu+(\Delta^\alpha)^{1/2}S^\alpha(\Delta^\alpha)^{1/2}}$$

This is an ordinary eigenvalue problem with unit overlap. "Two-centre" describes its form: an element between $R$ and $R'$ contains the potential parameters of these two sites and one element of $S^\alpha$. That element itself depends on the positions of other sites, through the inverse in Comment 3.

## Comment 5. Where $-hoh$ comes from

Keep the full $P^\alpha(E)$ instead of its tangent, and let $x=E-E_\nu$. Subtraction of two fractions gives

$$\Delta^\alpha\,[P^\alpha(E)-P^\alpha(E_\nu)]=\frac{x}{1-o^\alpha x},\qquad o^\alpha=\frac{\alpha-\gamma}{(\Delta\Delta^\alpha)^{1/2}},$$

because $(\Delta\Delta^\alpha)^{1/2}=\Delta+g(E_\nu-C)$. The scaled secular equation is therefore

$$h^\alpha y=x(1-o^\alpha x)^{-1}y .$$

Put $y=(1-o^\alpha x)v$. Then $h^\alpha v-h^\alpha o^\alpha x v=xv$, or $h^\alpha v=(1+h^\alpha o^\alpha)\,xv$. If the inverse exists, $Ev=Hv$ with

$$\boxed{H=E_\nu+h^\alpha(1+o^\alpha h^\alpha)^{-1}=E_\nu+h^\alpha-h^\alpha o^\alpha h^\alpha+\dots}$$

Here $(1+ho)^{-1}h=h(1+oh)^{-1}$ was used, which follows from $h(1+oh)=(1+ho)h$. The series converges if $\|o^\alpha h^\alpha\|<1$. Its closed form adds no approximation to the premise of Comment 4.

For $\alpha=\gamma$ one has $o^\gamma=0$ and $P^\gamma=(E-C)/\Delta$, so

$$H=C+\Delta^{1/2}S^\gamma\Delta^{1/2}.$$

The eigenvalues agree with those of the closed form for any other admissible $\alpha$, since both come from the same secular equation.

## Comment 6. One point of the fcc zone, in numbers

Cu is listed as fcc (compiled values, Blaschke). The screening constants for $s,p,d$ are $\alpha=$ 0.3485, 0.0530, 0.0107. The potential parameters below are assumed, so the energies belong to this model and not to Cu. The assumed common expansion energy is $E_\nu=$ 3 eV on the model's energy scale.

| | $C$ (eV) | $\Delta$ (eV) | $\gamma$ |
|---|---|---|---|
| $s$ | 2 | 2 | 0.42 |
| $p$ | 13 | 2 | 0.11 |
| $d$ | 2.5 | 0.12 | 0.002 |

**Symmetry.** Take $\mathbf k=(2\pi/a)(0,0,1)$, with $a$ the cubic lattice constant. The fourfold axis along $z$ separates $m=0$ from $m=\pm1,\pm2$. This leaves $s$, $p_z$ and $d_{3z^2-1}$. Since $\mathbf k$ and $-\mathbf k$ differ by a reciprocal lattice vector, inversion separates $p_z$ from the other two.

**Structure constants.** On the $z$ axis through a site, all regular harmonics with $m\ne0$ vanish, so the $m=0$ coefficients follow from the Taylor series of $K$ along $z$. With $\partial_z^\lambda(1/R)=(-1)^\lambda\lambda!\,P_\lambda(\cos\theta)/R^{\lambda+1}$, where $P_\lambda$ with a numerical index is a Legendre polynomial, and $\lambda=l+l'$,

$$S^0_{l'l}(\mathbf k)=-2(-1)^{l'}\sqrt{(2l+1)(2l'+1)}\,\frac{\lambda!}{l!\,l'!}\left(\frac wa\right)^{\lambda+1}T_\lambda,$$

$$T_\lambda=\sum_{\mathbf R\ne0}e^{i\mathbf k\cdot\mathbf R}P_\lambda(\cos\theta)\left(\frac aR\right)^{\lambda+1}.$$

The prefactors before $(w/a)^{\lambda+1}T_\lambda$ are $-2$ for $ss$, $-2\sqrt5$ for $sd$, $12$ for $pp$ and $-60$ for $dd$. One sphere per primitive cell gives $4\pi w^3/3=a^3/4$, so $w/a=$ 0.3908 and the lattice constant drops out.

**Lattice sums.** Measure lengths in $a$ and write $R^{-2\lambda-1}$ as a Gaussian integral:

$$T_\lambda=\frac{2}{\Gamma(\lambda+\frac12)}\int_0^\infty u^{2\lambda}\,[F_\lambda(u)-\delta_{\lambda0}]\,du .$$

The lower limit is approached from above, which fixes the meaning of the conditionally convergent sums. $F_\lambda$ is the sum of $e^{i\mathbf k\cdot\mathbf R}R^\lambda P_\lambda(\cos\theta)\,e^{-u^2R^2}$ over all sites, including the origin.

The sites are $(i,j,n)/2$ with $i+j+n$ even, and the phase is $(-1)^n$. The projector $[1+(-1)^{i+j+n}]/2$ therefore factorises the sums into

$$A_q=\sum_{n}\left(\frac n2\right)^q e^{-u^2n^2/4},\qquad B_q=\sum_n(-1)^n\left(\frac n2\right)^q e^{-u^2n^2/4},$$

with $n$ running over all integers:

$$F_0=\tfrac12A_0B_0(A_0+B_0),$$

$$F_2=\tfrac12\left(A_0^2B_2+B_0^2A_2-A_0A_2B_0-A_0B_0B_2\right),$$

$$\begin{aligned}F_4=\tfrac12\big[&A_0^2B_4+B_0^2A_4-6A_2B_2(A_0+B_0)\\&+\tfrac34(A_0A_4B_0+A_2^2B_0+A_0B_0B_4+A_0B_2^2)\big].\end{aligned}$$

For $F_4$ the polynomial is $R^4P_4=z^4-3z^2\rho^2+\frac38\rho^4$, with $\rho^2=x^2+y^2$.

By Poisson summation, $F_\lambda$ at small $u$ carries Gaussian factors no larger than $e^{-\pi^2/u^2}$. At $u=\frac12$ this factor is 7.2 × 10⁻¹⁸. Dropping $F_\lambda$ below that point leaves the contribution $-1/\sqrt\pi$ to $T_0$. The integrals give $T_0=$ −2.255, $T_2=$ −8.668 and $T_4=$ 29.99.

**Screening.** Inversion of the even $2\times2$ block and of the single $p_z$ element gives:

| | $ss$ | $sd$ | $dd$ | $pp$ |
|---|---|---|---|---|
| $S^0$ | 1.76 | 2.31 | −16.4 | −6.21 |
| $S^\alpha$ | 4.91 | 5.34 | −10.3 | −4.67 |

**Energies.** The product of the largest $|o^\alpha|$ and the largest $|$eigenvalue$|$ of $h^\alpha$ is 0.758. It bounds $\|o^\alpha h^\alpha\|$ and is below 1, so the series converges. The eigenvalues, in eV, are:

| State | $E_\nu+h$ | $E_\nu+h-hoh$ | closed form of $H$ |
|---|---|---|---|
| even, lower | 0.789 | 0.430 | 0.392 |
| odd, $p_z$ | 5.374 | 5.599 | 5.622 |
| even, upper | 13.080 | 16.077 | 17.069 |

The last column coincides with the roots of the unscreened equation $\det(P^0-S^0)=0$, namely 0.392, 5.622 and 17.069 eV. For each of the three states, the term $-hoh$ brings the energy closer to that root.